EXPONENTIAL DEPLETION LENGTH OF AN AXIAL JUNCTION IN A THIN WIRE
Problems with solutions

Conventions. A straight wire of radius R lies along z. It is n-type for z > 0 and p-type for z < 0, with the same dopant density N on both sides, all dopants ionised. The line doping is λ = πR²N, a number per length, and q is the elementary charge. Depletion reaches from −W to W, so W is the length on one side. V > 0 is the total electrostatic potential difference between the n lead (z > W) and the p lead (z < −W), built-in part and reverse bias together. The depletion edges are sharp, the leads are equipotentials at +V/2 and −V/2, and there is no charge besides dopants and carriers. The permittivity is ε_in in the wire and ε_out around it. SI units are used, and ln is the natural logarithm.

PROBLEM 1. The bulk law in terms of line doping

Let W ≪ R, and let the field be purely axial. Find V(W) and express it through λ.

Solution. On the n side the charge density is qN for 0 < z < W, and the field vanishes at z = W. Gauss's law gives the field magnitude

|E(z)| = qN(W − z)/ε_in.

Its integral from 0 to W is qNW²/(2ε_in). The p side contributes the same amount, so

V = qNW²/ε_in = qλW²/(πR²ε_in).

Hence W = √(ε_in V/(qN)), which grows as the square root of V.

PROBLEM 2. Potential of a charge step on a thin wire

Now let W ≫ R. Use the thin-wire model: the charge of each slice sits evenly on the surface r = R, the permittivity is ε_out everywhere, and the potential of the wire is read on its axis. Find the potential of an infinite wire that carries the line charge +qλ for z > 0 and −qλ for z < 0. The potential is zero at z = 0.

Solution. A unit charge spread over a ring of radius R produces, on the axis at axial distance s, the potential g(s)/(4πε_out) with

g(s) = 1/√(s² + R²).

Pair each positive element at s with its negative partner at −s:

φ(z) = (qλ/4πε_out) ∫₀^∞ [g(z − s) − g(z + s)] ds.

With an upper limit M, the two parts cancel except for the integral of g from −z to z, less the integral of g from M − z to M + z. The latter is at most 2z/(M − z) and tends to zero as M grows. Since g is even,

φ(z) = (qλ/2πε_out) L(z), with L(z) = ∫₀^z g(s) ds = asinh(z/R).

For z ≫ R this becomes L = ln(2z/R).

PROBLEM 3. Why the leads may not be taken as neutral

A candidate keeps the charge ±qλ for |z| < W and sets the line charge to zero in the leads. Which potential difference follows between z = W and z = −W when W ≫ R? Is this charge distribution consistent with equipotential leads?

Solution. The potential at z = W is

φ(W) = (qλ/4πε_out) ∫₀^W [g(W − s) − g(W + s)] ds = (qλ/4πε_out) [2L(W) − L(2W)].

For W ≫ R the bracket is 2 ln(2W/R) − ln(4W/R) = ln(W/R). The difference between the two ends is therefore (qλ/2πε_out) ln(W/R).

The distribution is not consistent. Far away, at z ≫ W, it acts as a dipole whose potential falls to zero, whereas the n lead must stay at V/2 along its whole length. The leads must carry charge of their own. Problem 4 shows that this charge doubles the factor in front of the logarithm.

PROBLEM 4. Lead charge and the exponential law

Let ρ(z) be the net line charge, an odd function of z. At the depletion edge the electron density starts from zero, so ρ(W) = qλ. Consider the charge law

ρ(z) = qλ for 0 < z ≤ W,
ρ(z) = qλ L(W)/L(z) for z > W.

(a) Show that it holds the n lead at V/2 = (qλ/2πε_out) L(W), up to a fraction of at most π²/(6L(W)²).
(b) Deduce W(V).

Solution. (a) At a point z > W, write ρ(s) = ρ(z) + [ρ(s) − ρ(z)] for the sources at s > 0. By Problem 2 the constant part gives

ρ(z)L(z)/(2πε_out) = qλL(W)/(2πε_out),

which is the same at every z in the lead. The remainder is

Δ(z) = (1/4πε_out) ∫₀^∞ [ρ(s) − ρ(z)] [g(z − s) − g(z + s)] ds.

To bound it, use the following property of g. For 0 < x < y,

0 ≤ g(x) − g(y) ≤ 1/x − 1/y. (P)

It holds here because g(x) − g(y) is the integral of ½(u + R²)^(−3/2) over u from x² to y², and removing R² enlarges the integrand.

Since g vanishes at infinity, letting y → ∞ in (P) gives g(s) ≤ 1/s, hence |L(s) − L(z)| ≤ |ln(s/z)|.

For s ≥ W,
|ρ(s) − ρ(z)| = qλL(W)|L(s) − L(z)|/(L(s)L(z)) ≤ qλ|ln(s/z)|/L(W),
since L(s) and L(z) are at least L(W).

For s < W,
|ρ(s) − ρ(z)| = qλ[L(z) − L(W)]/L(z) ≤ qλ ln(z/W)/L(W) ≤ qλ|ln(s/z)|/L(W).

The same bound thus holds for all s > 0. With t = s/z and (P),

|Δ| ≤ (qλ/(4πε_out L(W))) ∫₀^∞ |ln t| [1/|1 − t| − 1/(1 + t)] dt.

The part with t > 1 equals π²/4 and the part with t < 1 equals π²/12, together π²/3. Division by V/2 gives

|Δ|/(V/2) ≤ π²/(6L(W)²).

The charge law is also admissible in sign. The electron number per length, λ − ρ/q, is zero at W and positive beyond it.

(b) With the voltage unit V₁ = qλ/(πε_out), the result is

V = V₁ L(W), and for W ≫ R: V = (qλ/πε_out) ln(2W/R).

Solving for the length,

W = (R/2) exp(πε_out V/(qλ)).

This is the exponential law. To logarithmic accuracy ln 2 is dropped beside ln(W/R), which leaves V ≈ (qλ/πε_out) ln(W/R) and W ≈ R exp(πε_out V/(qλ)).

PROBLEM 5. Where the bulk law hands over

(a) At which length W_x do the bulk law and the wire law have the same slope dV/dW?
(b) The thin-wire model gave the interior the permittivity ε_out. How large is the line charge left out by this, relative to qλ, at a depth z ≫ R in the depleted part?

Solution. (a) The slopes are

bulk: dV/dW = 2qλW/(πR²ε_in),
wire: dV/dW = qλ/(πε_out W).

The first rises with W and the second falls. They are equal at

W_x = R √(ε_in/(2ε_out)).

The crossover length is thus the radius times a factor set by the permittivity ratio.

(b) The wire carries the additional axial displacement flux (ε_in − ε_out)πR²E. From φ = (qλ/2πε_out) ln(2z/R) the axial field is E = −qλ/(2πε_out z). The derivative of the flux with respect to z is a charge per length. Divided by qλ it is

(ε_in − ε_out)R²/(2ε_out z²).

It falls as 1/z², so the interior permittivity drops out of the wire law when z² ≫ |ε_in − ε_out|R²/(2ε_out).

PROBLEM 6. A coaxial gate cuts off the logarithm

A metal gate of inner radius b ≫ R surrounds the wire, and the space between them has permittivity ε_out. The gate surface is at zero potential, midway between the two leads.
(a) Find the function L(z) that replaces asinh(z/R).
(b) Show that the error bound of Problem 4 still holds.
(c) Find the largest V for which the depletion length is finite.

Solution. (a) Take a line charge cos(kz) on r = R. Without the gate, the potential outside the wire is I₀(kR)K₀(kr) cos(kz)/(2πε_out), where I₀ and K₀ are modified Bessel functions. The gate adds a multiple of I₀(kr) that makes the sum vanish at r = b. On the axis the amplitude, in units of 1/(2πε_out), becomes

F(k) = K₀(kR) − I₀(kR)K₀(kb)/I₀(kb).

A unit point of line charge is (1/π)∫₀^∞ cos(kz) dk, so g(s) = (2/π)∫₀^∞ F(k) cos(ks) dk. Integration over s gives

L(z) = asinh(z/R) − D(z/b),
D(y) = (2/π) ∫₀^∞ [I₀(xR/b)K₀(x)/I₀(x)] sin(xy)/x dx.

Two limits follow.

For z ≪ b, |sin(xy)| ≤ xy shows that D vanishes at least in proportion to z/b. The exponential law therefore survives for R ≪ W ≪ b.

For z ≫ b, the factor sin(kz)/k selects k → 0, and L(z) → F(0) = ln(b/R). The logarithm stops growing.

(b) The proof in Problem 4 rests on property (P) and on g being even and vanishing at infinity. The latter two hold here as well, and (P) remains to be shown. Consider the potential of a charged ring on r = R inside the gate. Its negative z-derivative is harmonic for z > 0. It is zero on the gate, and on the plane z = 0 it is zero except for a positive source at the ring. By the maximum principle it is nowhere negative for z > 0. So the potential falls with |z|, and so does the magnitude of the charge induced on the gate.

The induced charge lowers the axis potential by the superposition of an even, falling charge density with the even, falling potential 1/√(s² + b²) of a ring. Such a superposition is again even and falling. Hence g equals 1/√(s² + R²) minus a falling function. Its differences g(x) − g(y) are not negative, and they are at most those of the free wire. Property (P) holds, and with it V = V₁L(W) and the bound π²/(6L(W)²).

(c) Far out in the n lead the wire and the gate form a coaxial capacitor with capacitance per length C = 2πε_out/ln(b/R). The lead at V/2 carries the line charge CV/2. Electrons remain there if CV/2 < qλ, that is, if

V < V_s = (qλ/πε_out) ln(b/R).

Since g > 0, L(W) rises steadily from 0 to ln(b/R), so each V below V_s belongs to one length W. At V_s and above, no electrons are left far out in the n side, and by symmetry no holes far out in the p side. The depletion length is then no longer finite. At V = V_s the free-wire formula would still give the finite length W = (R/2)(b/R) = b/2.

PROBLEM 7. GaN wire with a coaxial gate

A wurtzite GaN wire has its axis along c, with R = 5 nm and N = 10¹⁹ cm⁻³ on both sides. The gate radius is b = 2000 nm, and its potential is midway between the leads. The filling between wire and gate has an assumed relative permittivity of 4. The total potential difference is V = 6 V. The static dielectric constant of GaN parallel to c is 10.4 (compiled value, Ioffe Institute, 300 K).
(a) Which law applies, bulk or wire?
(b) Find W without the gate and assess the error bound.
(c) Find W with the gate.
(d) How much more reverse bias removes the finite depletion length?

Solution. (a) The bulk law would give W = √(ε_in V/(qN)) = 18.6 nm. This exceeds R and contradicts the premise W ≪ R of Problem 1. The crossover length is W_x = 5.70 nm. The wire law is to be used, and part (b) confirms its premise W ≫ R.

(b) The line doping is λ = πR²N = 0.785 nm⁻¹. The voltage unit is V₁ = qλ/(πε_out) = 1.13 V, and V/V₁ = 5.31. Therefore

W = (R/2) exp(V/V₁) = 500 nm.

This is 100 times the radius. The charge left out in Problem 5(b) is a fraction 7.9 × 10⁻⁵ of qλ at z = W.

The bound π²/(6L²) equals 0.058. Direct integration of the charge law of Problem 4 at z = W gives a potential that differs from V/2 by the fraction −0.034, which lies inside the bound. Because V = V₁ ln(2W/R), a change of V by the full bound shifts ln W by π²/(6L) = 0.31.

(c) With the gate, the equation to solve is asinh(W/R) − D(W/b) = V/V₁. Write it as

W = R sinh(V/V₁ + D(W/b)),

start from D = 0, and insert each new W on the right until it repeats. The result is

W = 670 nm,

which is 1.34 times the length without the gate. The gate lowers the potential produced by a given depletion charge, so a longer depleted part is needed for the same V.

The table gives the voltage V₁L(W) that belongs to a chosen depletion length.

W (nm) | V without gate (V) | V with gate (V)
50 | 3.39 | 3.37
500 | 5.99 | 5.75
2000 | 7.56 | 6.64
8000 | 9.13 | 6.78

Without the gate, each factor in W adds its logarithm times V₁. With the gate, the voltage levels off.

(d) The levelling value is V_s = V₁ ln(b/R) = 6.78 V. The given V lies below it, so the depletion length is finite. A further reverse bias of V_s − V = 0.776 V, with the gate kept midway between the leads, brings the wire to the limit at which depletion extends along its whole length.

Final result. For R ≪ W ≪ b the depletion length follows W = (R/2) exp(πε_out V/(qλ)) to logarithmic accuracy. The gate ends this law by limiting the logarithm to ln(b/R), and a finite depletion length requires V < (qλ/πε_out) ln(b/R).